\section*{The Adler function in QED and the pair-creation ratio R(s), part 2}

May a series in the running coupling, computed for the Adler function $D$ at spacelike $Q^2$, be copied to the pair-creation ratio $R$ at $s=Q^2$? The model contains only electrons and photons. Hartree atomic units are used, with $c=1/\alpha$ and $M=mc^2=c^2$. Four-momenta are multiplied by $c$; $q^2=s>0$ is timelike, and $q^2=-Q^2<0$ is spacelike with wave number $k=Q/c$.

The renormalized polarization $\Pi$, with $\Pi(0)=0$, gives $P=(3\pi/\alpha)\Pi$ and the effective coupling $1/\alpha_{\rm eff}=1/\alpha-P/3\pi$. $R$ is defined by $\mathrm{Im}\,P(s+i0)=-\pi R(s)$, and
\begin{equation}
D(Q^2)=Q^2\frac{dP(-Q^2)}{dQ^2}=\frac{dP}{dL}=-3\pi\frac{d}{dL}\frac{1}{\alpha_{\rm eff}},\qquad L=\ln Q^2 .
\label{eq:Ddef}
\end{equation}

At one loop, with $y=x(1-x)$, $v=\sqrt{1+4u}$, $\ell=\ln[(v+1)/(v-1)]$ and $\eta=\sqrt{1-4M^2/s}$,
\begin{equation}
P(q^2)=6\int_0^1dx\;y\,\ln\Big(1-\frac{y\,q^2}{M^2}\Big)=6\int_0^1dx\;y\,\ln\Big(1+\frac yu\Big),\qquad u=\frac{M^2}{Q^2}.
\label{eq:Pfeyn}
\end{equation}
\begin{equation}
P=-\frac53+4u+(1-2u)\,v\,\ell .
\label{eq:Pclosed}
\end{equation}
\begin{equation}
D=6\int_0^1dx\,\frac{y^2}{y+u}=1-6u+12u^2\,\frac{\ell}{v}.
\label{eq:Dclosed}
\end{equation}
\begin{equation}
P\to\ln\frac1u-\frac53,\qquad D=1-6u+12u^2\ln\frac1u+O(u^3\ln u).
\label{eq:large}
\end{equation}
\begin{equation}
R(s)=\frac32\int_0^\eta d\xi\,(1-\xi^2)=\frac{\eta(3-\eta^2)}{2}=\sqrt{1-\frac{4M^2}{s}}\Big(1+\frac{2M^2}{s}\Big),\qquad s>4M^2 .
\label{eq:R1}
\end{equation}

$P$ is assumed analytic in $q^2$ off the positive real axis, real on the negative axis, and to grow more slowly than $|q^2|$. With $z=Se^{i\theta}$, the cut and arc terms are
\begin{equation}
P(-Q^2)=-\int_0^Sds\,\frac{R(s)}{s+Q^2}+\frac1{2\pi}\int_0^{2\pi}d\theta\,\frac{z\,P(z)}{z+Q^2}.
\label{eq:cauchy}
\end{equation}
\begin{equation}
D(Q^2)=Q^2\int_0^Sds\,\frac{R(s)}{(s+Q^2)^2}-\frac{Q^2}{2\pi}\int_0^{2\pi}d\theta\,\frac{z\,P(z)}{(z+Q^2)^2}.
\label{eq:cauchyD}
\end{equation}
As $S\to\infty$, after one subtraction for $P$ and none for $D$,
\begin{equation}
P(-Q^2)=P(0)+Q^2\int_0^\infty ds\,\frac{R(s)}{s\,(s+Q^2)} .
\label{eq:sub}
\end{equation}
\begin{equation}
D(Q^2)=Q^2\int_0^\infty ds\,\frac{R(s)}{(s+Q^2)^2},
\label{eq:A}
\end{equation}
With $s=Q^2e^\tau$, \eqref{eq:A} averages $R$ with kernel $K(\tau)=1/[4\cosh^2(\tau/2)]$. For a power $R=s^z$ it requires
\begin{equation}
\int_0^\infty dx\,\frac{x^z}{(1+x)^2}=\frac{\Gamma(1+z)\Gamma(1-z)}{\Gamma(2)}=z\,\Gamma(z)\Gamma(1-z)=\frac{\pi z}{\sin\pi z},\qquad|\mathrm{Re}\,z|<1,
\label{eq:mellin}
\end{equation}

The inverse relation is
\begin{equation}
R(s)=\frac1{2\pi}\int_{-\pi}^{\pi}d\varphi\;D(se^{i\varphi}) .
\label{eq:B}
\end{equation}
If the Taylor series of $D$ about $L=\ln s$ converges out to a distance $\pi$, then, with primes denoting $d/dL$,
\begin{equation}
R(s)=\Big[D-\frac{\pi^2}{6}D''+\frac{\pi^4}{120}D''''-\dots\Big]_{Q^2=s}=\frac{\sin(\pi\partial_L)}{\pi\partial_L}\,D\,\Big|_{Q^2=s},
\label{eq:op}
\end{equation}
For $R$ varying slowly in $\ln s$,
\begin{equation}
D=R+\frac{\pi^2}{6}R''+\frac{7\pi^4}{360}R''''+\dots .
\label{eq:opinv}
\end{equation}

We turn to $s\gg M^2$ and to higher orders. Let $a(Q^2)$ be a running coupling of size $\alpha/\pi$, defined for spacelike $Q^2$ in any scheme, obeying
\begin{equation}
\frac{da}{dL}=\beta(a)=\beta_0a^2+\beta_1a^3+\beta_2a^4+\dots .
\label{eq:rg}
\end{equation}
$D$ is dimensionless and independent of the renormalization point, so when that point is put at $Q$ it depends only on $a(Q^2)$ and $u$. We assume that it then has a finite limit for $u\to0$, so that all logarithms of the mass are absorbed in $a(Q^2)$, and that the neglected terms are suppressed by powers of $u$ uniformly on the circle $|Q^2|=s$. At one loop \eqref{eq:large} shows both statements; at higher order they express the absence of mass singularities in a Euclidean current correlator and are taken here as an assumption. Then
\begin{equation}
D(Q^2)=1+\sum_{n\ge1}d_n\,a^n(Q^2)
\label{eq:Dser}
\end{equation}
with pure numbers $d_n$, and all dependence on $Q^2$ is in the coupling.

The origin of the first $\pi^2$ term is seen by solving \eqref{eq:rg} near $Q^2=s$. Put $\lambda=\ln(Q^2/s)$ and let $a$ without argument be the coupling at the spacelike point $Q^2=s$. Inserting $a$ on the right of \eqref{eq:rg} and integrating gives $a+\beta_0a^2\lambda$; inserting this again gives $\beta_0(a^2+2\beta_0a^3\lambda)+\beta_1a^3$ through third order, so
\begin{equation}
a(\lambda)=a+\beta_0a^2\lambda+a^3(\beta_1\lambda+\beta_0^2\lambda^2)+O(a^4).
\end{equation}
Then $D=1+d_1a+a^2(d_2+d_1\beta_0\lambda)+a^3(d_3+2d_2\beta_0\lambda+d_1\beta_1\lambda+d_1\beta_0^2\lambda^2)+\dots$. On the circle $\lambda=i\varphi$, the mean of $\lambda$ is zero and the mean of $\lambda^2$ is $-\pi^2/3$. A single logarithm leaves nothing, and the first double logarithm stands at order $a^3$ with coefficient $d_1\beta_0^2$, because each derivative with respect to $L$ costs one power of $a$ and two are needed.

For the higher orders it is shorter to use \eqref{eq:op} with $d/dL=\beta(a)\,d/da$. Keeping terms through $a^5$, the second derivative of the coupling is $\beta\,d\beta/da$:
\begin{align}
a''&=(\beta_0a^2+\beta_1a^3+\beta_2a^4)(2\beta_0a+3\beta_1a^2+4\beta_2a^3)\nonumber\\
&=2\beta_0^2a^3+(3+2)\beta_0\beta_1a^4+\big[(4+2)\beta_0\beta_2+3\beta_1^2\big]a^5 .
\end{align}
For the square, $(a^2)'=2a\beta=2\beta_0a^3+2\beta_1a^4+\dots$, and for the cube, $(a^3)'=3\beta_0a^4+\dots$, so
\begin{align}
(a^2)''&=(6\beta_0a^2+8\beta_1a^3)(\beta_0a^2+\beta_1a^3)=6\beta_0^2a^4+14\beta_0\beta_1a^5,\\
(a^3)''&=12\beta_0^2a^5 .
\end{align}
The second derivatives of $a^4$ and $a^5$ begin at $a^6$ or later. The fourth derivative is needed only for $a$ itself and only at leading order: $a'''=6\beta_0^3a^4+\dots$ and $a''''=24\beta_0^4a^5+\dots$. Multiplying the second derivatives by $-\pi^2d_n/6$ and the fourth by $\pi^4d_1/120$, and collecting powers in $R=1+\sum r_na^n$,
\begin{align}
r_1&=d_1,\qquad r_2=d_2,\nonumber\\
r_3&=d_3-\frac{\pi^2}{3}\beta_0^2d_1,\nonumber\\
r_4&=d_4-\pi^2\beta_0^2d_2-\frac{5\pi^2}{6}\beta_0\beta_1d_1,\nonumber\\
r_5&=d_5-\pi^2\Big[2\beta_0^2d_3+\frac73\beta_0\beta_1d_2+\Big(\beta_0\beta_2+\frac12\beta_1^2\Big)d_1\Big]+\frac{\pi^4}{5}\beta_0^4d_1 .
\label{eq:C}
\end{align}
The factors are $2/6$, $6/6$, $5/6$, $12/6$, $14/6$, $6/6$, $3/6$ and $24/120$. If the coupling does not run, every extra term vanishes and $R=D$. Every extra term contains an even number of $\beta$ coefficients, so the leading one has the same sign whether the coupling grows or falls with energy: for $d_1>0$ it lowers $R$ below $D$, since $a(L)$ is convex in either case and $D$ is the smeared function. The $\pi^2$ terms require no new diagram, being fixed by lower orders. The coupling in \eqref{eq:C} is the real, spacelike one at $Q^2=s$. If it is taken at another scale, logarithms appear beside the $\pi^2$. If one expands instead in the modulus of the continued coupling, for which $1/a(\pm i\pi)=1/a\mp i\pi\beta_0+\dots$ gives $|a(i\pi)|=a-\pi^2\beta_0^2a^3/2+\dots$, the third coefficient becomes $d_3-\pi^2\beta_0^2d_1/3+\pi^2\beta_0^2d_1/2=d_3+\pi^2\beta_0^2d_1/6$. A set of coefficients has no meaning until the expansion parameter is named.

In QED the system closes on itself if the running coupling is chosen to be the effective charge, $a=\alpha_{\rm eff}/\pi$. Let $Y=1/a=\pi/\alpha-P/3$. Then $dY/dL=-D/3$ by \eqref{eq:Ddef}, and since $da/dL=-a^2\,dY/dL$,
\begin{equation}
\frac{da}{dL}=\frac{a^2}{3}D(a),\qquad\beta_0=\frac13,\qquad\beta_n=\frac{d_n}{3},\qquad R(s)=\frac3\pi\,\mathrm{Im}\,Y(s+i0).
\label{eq:closure}
\end{equation}
The $\beta$ function of this scheme is the Gell-Mann--Low function, and the Adler function is that function divided by its lowest-order term. Substituting into \eqref{eq:C}, with $\tfrac73\cdot\tfrac19+\tfrac19=\tfrac{10}{27}$ for the $d_1d_2$ term,
\begin{align}
r_3-d_3&=-\frac{\pi^2}{27}d_1,\nonumber\\
r_4-d_4&=-\frac{\pi^2}{9}d_2-\frac{5\pi^2}{54}d_1^2,\nonumber\\
r_5-d_5&=-\pi^2\Big[\frac29d_3+\frac{10}{27}d_1d_2+\frac1{18}d_1^3\Big]+\frac{\pi^4}{405}d_1 .
\label{eq:Cqed}
\end{align}
The value of $d_1$ comes from the two-loop polarization, which is a separate calculation. We take the standard result $d_1=3/4$ as an input for the numbers below; it is quoted and not derived, and no formula depends on its value.

The leading $\pi^2$ terms of all orders can be summed when only $\beta_0$ is kept. Then $d(1/a)/dL=-\beta_0$, so $a(\lambda)=a/(1-\beta_0a\lambda)$. On the circle the imaginary part is odd in $\varphi$ and the real part is $a/(1+\beta_0^2a^2\varphi^2)$, so
\begin{equation}
\frac1{2\pi}\int_{-\pi}^{\pi}d\varphi\,a(i\varphi)=\frac{\arctan(\pi\beta_0a)}{\pi\beta_0}=a-\frac{\pi^2\beta_0^2}{3}a^3+\frac{\pi^4\beta_0^4}{5}a^5-\dots ,
\label{eq:arctan}
\end{equation}
which reproduces the $\beta_0^2d_1$ term of $r_3$ and the $\beta_0^4d_1$ term of $r_5$. The series converges only for $\pi\beta_0a\le1$. Apart from the end point, this is the condition stated before \eqref{eq:op}: $a(\lambda)$ has a pole at $\lambda=1/(\beta_0a)$, and the Taylor series reaches $|\lambda|=\pi$ only if the pole is farther away than $\pi$. The true expansion parameter of the continuation is $\pi\beta_0a$.

That pole limits the whole construction. Define $\Lambda^2=Q^2\exp[1/(\beta_0a)]$, which is independent of $Q$ under one-loop running, so that $a=1/(\beta_0t)$ with $t=\ln(\Lambda^2/Q^2)$. For $\beta_0>0$ the Landau pole sits at $Q^2=\Lambda^2$, on the spacelike axis, where the analyticity assumption forbids it. A fixed-order $D$ is a polynomial in $L$ and has no such pole, but the resummed $D=1+d_1a(Q^2)$ does, and it cannot satisfy \eqref{eq:A} exactly. The discrepancy can be found. The function
\begin{equation}
G(Q^2)=\frac{1}{\beta_0\ln(\Lambda^2/Q^2)}+\frac{Q^2}{\beta_0(Q^2-\Lambda^2)}
\label{eq:G}
\end{equation}
is regular at $Q^2=\Lambda^2(1+\delta)$, since the first term is $-1/(\beta_0\delta)+O(1)$ and the second is $+1/(\beta_0\delta)+O(1)$. It is the $L$ derivative of $W=\beta_0^{-1}\ln[(1-Q^2/\Lambda^2)/t]$, whose argument has neither zero nor pole in the cut plane and which grows only logarithmically at infinity. At the origin $W$ diverges as $\ln t$, too slowly for a small circle round the origin to contribute to \eqref{eq:cauchyD}. So $G$ obeys both \eqref{eq:A} and \eqref{eq:B}, and its spectral function is its circle average. With $t_s=\ln(\Lambda^2/s)$ the first term averages to $\arctan(\pi/t_s)/(\pi\beta_0)$, as in \eqref{eq:arctan}. The second averages to zero for $s<\Lambda^2$, being analytic inside the circle and zero at the centre, and to $1/\beta_0$ for $s>\Lambda^2$, where it is $\beta_0^{-1}\sum_n(\Lambda^2/Q^2)^n$. Together these make the continuous function $\arg(t_s+i\pi)/(\pi\beta_0)$ with the argument between $0$ and $\pi$. Feeding this continuous timelike function into \eqref{eq:A} therefore returns $G$ and not $a$. For $Q\ll\Lambda$ the difference is $-(Q^2/\Lambda^2)/\beta_0=-\exp[-1/(\beta_0a)]/\beta_0$, all of whose derivatives vanish at $a=0$, so it is absent from every order of perturbation theory. The relations \eqref{eq:C} hold as series for $M^2\ll s\ll\Lambda^2$. They fail near threshold, near narrow bound states, and when $\pi\beta_0a$ approaches one.

A model with two-loop running can be solved exactly and gives a test of \eqref{eq:Cqed} beyond the arctangent. Set $D=1+d_1a$ with all higher $d_n$ zero. Then \eqref{eq:closure} reads $dY/dL=-(Y+d_1)/(3Y)$. Separating variables, $Y\,dY/(Y+d_1)=[1-d_1/(Y+d_1)]\,dY=-dL/3$, so
\begin{equation}
Y-d_1\ln(Y+d_1)=Y_0-d_1\ln(Y_0+d_1)-\frac\lambda3,\qquad Y_0=\frac1a .
\label{eq:model}
\end{equation}
Solving this at $\lambda=i\pi$, which is $q^2=s-i0$, gives $R=-(3/\pi)\,\mathrm{Im}\,Y$, the sign being opposite to \eqref{eq:closure} because this is the lower lip. The series prediction is $R-D=c_3a^3+c_4a^4+c_5a^5+\dots$, and for $d_1=3/4$ equation \eqref{eq:Cqed} gives $c_3=-\pi^2/36=-0.274156$, $c_4=-5\pi^2/96=-0.514042$ and $c_5=-3\pi^2/128+\pi^4/540=-0.050932$. In full QED $d_2$ and $d_3$ are not zero, but they enter $D$ and $R$ identically at orders $a^2$ and $a^3$, so $c_3$ is the true leading difference; $c_4$ would acquire the further term $-\pi^2d_2/9$.

For numbers we take two momentum scales of a praseodymium atom, $Z=59$, as chosen inputs. The constants are $c=1/\alpha=137.035999$, $E_h=27.211386$ eV and a bohr of $0.529177$ \AA, so $M=c^2=18778.8651\,E_h=510998.95$ eV and the pair threshold is $2M=37557.730\,E_h=1021997.9$ eV.

The first point is $k=Z=59$ bohr$^{-1}$, roughly the scale of the K shell, with $1/k=1.6949\times10^{-2}$ bohr $=8.9691\times10^{-3}$ \AA. Then $Q=ck=137.035999\times59=8085.124\,E_h=2.200074\times10^5$ eV and $u=(18778.8651/8085.124)^2=5.394675$. Equation \eqref{eq:Pclosed} gives $P=0.03635688$, so $\Pi=\alpha P/3\pi=2.815016\times10^{-5}$ and $1/\alpha_{\rm eff}=137.035999-0.03635688/3\pi=137.032142$. Equation \eqref{eq:Dclosed} gives $D=0.035659177$, the dispersion integral \eqref{eq:A} gives the same digits, and a finite difference of \eqref{eq:Pfeyn} gives $0.035659178$. The small-$Q$ estimate $1/(5u)=0.037074$ is a few per cent high, as expected with $Q^2/M^2=0.185$. At $\sqrt s=Q$ the energy is below the threshold and the one-loop $R$ is zero, while $D$ is not: here $D$ comes entirely from the tail of the kernel $K$ reaching up to $s>4M^2$, and no local relation such as \eqref{eq:opinv} holds.

The second point is $k=1/r$ with $r=6.2\times10^{-5}$ \AA, roughly the nuclear radius. In bohr $r=6.2\times10^{-5}/0.529177=1.171630\times10^{-4}$, so $k=8535.1163$ bohr$^{-1}$, $Q=1.169618\times10^6\,E_h=3.182693\times10^7$ eV, $Q^2/M^2=3879.266$ and $u=2.577807\times10^{-4}$. In the real world the muon, with a rest energy of roughly $100$ MeV, would add about $0.02$ to $D$ at this scale, more than the electron mass terms found below; it is outside the model. The closed form gives $P=6.59827773$ against the asymptotic $\ln(1/u)-5/3=6.596735$, with $\Pi=5.108869\times10^{-3}$ and $1/\alpha_{\rm eff}=137.035999-6.59827773/3\pi=136.335900$. The three routes to $D$ all give $0.998459902$, and the expansion \eqref{eq:large} accounts for it: $1-1.546684\times10^{-3}+6.589326\times10^{-6}=0.9984599$.

The two terms of \eqref{eq:cauchy} and of \eqref{eq:cauchyD} at this point show the difference between $P$ and $D$. For $S/Q^2=10^2$, $10^3$ and $10^4$ the cut term of $P$ is $-4.613577$, $-6.907212$ and $-9.208897$, and the arc term is $11.211855$, $13.505489$ and $15.807175$. Each pair adds to $6.598278$ within rounding, but each term moves by nearly $\ln10=2.302585$ per decade, and the cut term alone even has the wrong sign. For $D$ the cut term is $0.988559$, $0.997461$ and $0.998360$, and the arc term is $9.901\times10^{-3}$, $9.990\times10^{-4}$ and $9.999\times10^{-5}$, which are the values $1/101$, $1/1001$ and $1/10001$ of $Q^2/(S+Q^2)$. At this point, where $D\approx1$, an integral for $D$ stopped at $\sqrt S=10\,Q$ is low by one per cent of $D$, and the missing piece is known.

On the timelike side at $\sqrt s=Q$, equation \eqref{eq:R1} gives $R-1=-3.988426\times10^{-7}$, close to $-6u^2=-3.987054\times10^{-7}$. The mass correction of $-1.5\times10^{-3}$ in $D$ has left no trace in $R$, as the circle average required. For the radiative terms we use the one-loop effective charge as the input coupling, $a=1/(136.335900\,\pi)=2.33474738\times10^{-3}$. The massless model has $D=1+0.75\,a=1.001751060538$, and the exact solution of \eqref{eq:model} gives $R=1.001751057033$. The series terms are
\begin{align}
c_3a^3&=-0.274156\times(2.33474738\times10^{-3})^3=-3.489128\times10^{-9},\nonumber\\
c_4a^4&=-1.5274\times10^{-11},\qquad c_5a^5=-3.533\times10^{-15},
\end{align}
and their sum, $-3.504406\times10^{-9}$, equals the exact $R-D$ in all printed digits. With one-loop running the Landau scale lies at $\log_{10}(\Lambda/Q)=1/(2\beta_0a\ln10)=279.0$, so the extra term in \eqref{eq:G} is of no numerical account. At this energy, then, the $\pi^2$ terms are two orders of magnitude below the one-loop mass correction to $R$ and more than five below the one-loop mass correction to $D$. Copying the massless series from $D$ to $R$ costs a few parts in $10^9$, whereas copying the mass terms would be wrong at $10^{-3}$. Mass corrections at order $a$ are not derived here, but they matter more still for $R$: the known two-loop result, expressed through the electron mass, begins with $9aM^2/s\approx5.4\times10^{-6}$, which exceeds the one-loop term because that one starts only at $M^4/s^2$. They would have to be included before the $\pi^2$ term could matter. Since the mass terms fall as powers of $s$ and $a^3$ slowly rises, the order of importance reverses at high enough energy.

An artificially large coupling, $a=0.3$ with the same $\beta_0=1/3$, shows the regime where the continuation is a visible effect. Here $\pi\beta_0a=\pi/10$. The sum \eqref{eq:arctan} is $0.290677$, about three per cent below $a$; its series gives $0.290130$ with the $\pi^2$ term and $0.290715$ with the $\pi^4$ term, alternating about the sum. The two-loop model has $D=1.225000$ and $R=1.214135$, while the series through $a^5$ gives $1.213310$, so the sum of the omitted sixth and higher orders is positive and amounts to about eight per cent of the whole shift; at such a coupling the exact continuation is to be preferred to the truncated series. The Landau scale is now near enough to be seen: with one-loop running $Q^2/\Lambda^2=e^{-10}=4.5400\times10^{-5}$, and the extra term in \eqref{eq:G} is $-1.3621\times10^{-4}$. In the two-loop model the coupling diverges sooner, where the corresponding ratio is about $2.1\times10^{-3}$.

The numerical check below tests the main results by routes independent of the formulas. It builds $R$ from explicit gamma matrices and from the imaginary part of the Feynman-parameter integral; compares \eqref{eq:Pclosed} and \eqref{eq:Dclosed} with quadrature of \eqref{eq:Pfeyn}, with a finite difference and with the dispersion integrals \eqref{eq:sub} and \eqref{eq:A}; evaluates the cut and arc terms of \eqref{eq:cauchy} and \eqref{eq:cauchyD} separately; averages the massive $D$ over circles above and below threshold to recover \eqref{eq:R1} and zero; and integrates the kernel for \eqref{eq:mellin} and its moments. The coefficients \eqref{eq:C} are checked symbolically for arbitrary $d_n$ and $\beta_n$ by solving \eqref{eq:rg} through iteration and averaging the resulting polynomial in $\lambda$ over the circle. The arctangent and the function \eqref{eq:G} are checked by quadrature, and the exact solution of \eqref{eq:model} is shown to differ from the fifth-order series by a remainder that scales as $a^6$.

\section*{Table of computed values}
\begin{verbatim}
alpha = 7.2973525643e-03; c = 137.035999 a.u.; Eh = 27.211386 eV; bohr = 0.529177 angstrom
M = m c^2 = 18778.8651 Eh = 510998.95 eV; threshold 2M = 37557.730 Eh = 1021997.9 eV
kernel moments: <tau^2> = 3.289868, <tau^4> = 45.457576
(i) Pr K shell, Z = 59
  k = 59.0000 1/bohr; 1/k = 1.694915e-02 bohr = 8.969105e-03 angstrom
  Q = 8.085124e+03 Eh = 2.200074e+05 eV; u = 5.394675e+00; Q^2/M^2 = 1.853680e-01
  P = 0.03635688; Pi = 2.815016e-05; 1/alpha_eff = 137.032142
  D closed = 0.035659177; dispersive = 0.035659177; finite diff = 0.035659178
  small-Q estimate 1/(5u) = 0.037074
(ii) Pr nucleus, r = 6.2e-5 angstrom
  k = 8535.1163 1/bohr; 1/k = 1.171630e-04 bohr = 6.200000e-05 angstrom
  Q = 1.169618e+06 Eh = 3.182693e+07 eV; u = 2.577807e-04; Q^2/M^2 = 3.879266e+03
  P = 6.59827773; Pi = 5.108869e-03; 1/alpha_eff = 136.335900
  D closed = 0.998459902; dispersive = 0.998459902; finite diff = 0.998459902
Cauchy pieces at point (ii), radius S (dimensionless):
  S/Q^2 = 1e+02: P cut -4.613577, arc 11.211855; D cut 0.988559, arc 9.901e-03
  S/Q^2 = 1e+03: P cut -6.907212, arc 13.505489; D cut 0.997461, arc 9.990e-04
  S/Q^2 = 1e+04: P cut -9.208897, arc 15.807175; D cut 0.998360, arc 9.999e-05
ln(1/u)-5/3 = 6.596735; ln 10 = 2.302585
mass terms in D: -6u = -1.546684e-03; 12u^2 ln(1/u) = 6.589326e-06
one-loop R(sqrt s = Q) - 1 = -3.988426e-07; -6u^2 = -3.987054e-07
a = alpha_eff/pi = 2.33474738e-03; input d1 = 0.75; beta0 = 1/3; beta1 = 0.25
model D = 1 + d1 a = 1.001751060538; model R = 1.001751057033
pi^2 coefficients: c3 = -0.274156, c4 = -0.514042, c5 = -0.050932
c3 a^3 = -3.489128e-09; c4 a^4 = -1.5274e-11; c5 a^5 = -3.533e-15
exact model R - D = -3.504406e-09
Landau scale: log10(Lambda/Q) = 279.0
magnified a = 0.3: arctan sum = 0.290677; a - pi^2 b0^2 a^3/3 = 0.290130
  with pi^4 term = 0.290715
  model D = 1.225000; model R = 1.214135; series to a^5 = 1.213310
  Q^2/Lambda^2 = 4.5400e-05; Landau-pole term = -1.3621e-04
\end{verbatim}
